# Zur-McGill lattice matching: what the tolerances and the area cap control

## Definitions and conventions

A lattice-matching tool takes two surface lattices and returns common cells from which an interface model can be built. Its settings are a length tolerance $\varepsilon$, an angle tolerance $\theta$ and a maximum common area.

Let the columns of $A$ and $B$ be right-handed primitive vectors of film and substrate, with cell areas $A_f$ and $A_s$. Superlattices have bases $AM$ and $BN$, where $M,N$ are integer matrices with $\det M=p>0$ and $\det N=q>0$. Thus $p$ film cells are laid on $q$ substrate cells.

The substrate is rigid and the film is strained onto it, so the common area is $qA_s$. The geometry holds in any length unit; numbers below are in Å.

A substrate superlattice is described by a right-handed reduced basis $u=(u_1,u_2)$:
$$|u_1|\le|u_2|,\qquad -\tfrac12u_1^2<u_1\cdot u_2\le\tfrac12u_1^2 .$$
A film superlattice matches if it has some right-handed basis $v$ with
$$\left|\frac{|u_i|}{|v_i|}-1\right|\le\varepsilon\quad(i=1,2),\qquad |\gamma_u-\gamma_v|\le\theta ,$$
where $\gamma$ is the angle between the two basis vectors. Handedness matters because rotating a film in its plane cannot reflect its lattice. Turning the film over, so that its opposite face meets the substrate, does give the mirrored lattice; that face should be searched as a separate film.

## Listing each superlattice once

Different matrices $M$ can describe the same superlattice, since integer column operations of determinant $\pm1$ only change its basis. Euclid's algorithm on the bottom row brings that row to $(0,m)$ with $m>0$. A sign change makes the upper left entry $i$ positive, and adding multiples of the first column to the second brings the last entry into range:
$$M\to\begin{pmatrix}i&j\\0&m\end{pmatrix},\qquad im=p,\quad 0\le j<i .$$
The form is unique: $m$ is the smallest positive second coordinate in the superlattice, $i$ is the smallest positive step along the first axis, and $j$ is then fixed modulo $i$. Each divisor $i$ of $p$ allows $i$ values of $j$, so there are $\sigma(p)=\sum_{i|p}i$ superlattices of index $p$.

## Reducing a basis

Subtract from the longer vector the nearest integer multiple of the shorter one, swap if the result is shorter, and repeat. Each swap brings in a strictly shorter vector, and a lattice has finitely many vectors below a given length, so the procedure ends.

The result contains the shortest possible vectors. Write $a=|u_1|$, $b=|u_2|$. For integers $x$ and $y\ne0$,
$$|xu_1+yu_2|^2\ge x^2a^2-|xy|a^2+y^2b^2=a^2(x^2-|xy|+y^2)+y^2(b^2-a^2).$$
The first bracket is a positive integer, hence at least 1, and $y^2\ge1$. The right side is therefore at least $a^2+(b^2-a^2)=b^2$. Vectors with $y=0$ have length at least $a$. Also $|\cos\gamma_u|\le a/(2b)\le\frac12$, so $60^\circ\le\gamma_u\le120^\circ$.

If the basis is left-handed, $u_2$ is reversed. This can turn $u_1\cdot u_2=\frac12a^2$ into $-\frac12a^2$; replacing $u_2$ by $u_2+u_1$ then restores the acute choice without changing its length. The rule is needed because at this tie two reduced bases exist, and the tolerances would test different film vectors for each.

## Discarding pairs by area

For a match,
$$\frac{pA_f}{qA_s}=\frac{|v_1||v_2|\sin\gamma_v}{|u_1||u_2|\sin\gamma_u}.$$
Each length ratio $|v_i|/|u_i|$ lies between $1/(1+\varepsilon)$ and $1/(1-\varepsilon)$. With $\gamma_v=\gamma_u+\delta$ and $|\delta|\le\theta$,
$$\frac{\sin\gamma_v}{\sin\gamma_u}=\cos\delta+\cot\gamma_u\sin\delta,\qquad|\cot\gamma_u|\le\frac1{\sqrt3}.$$
Hence a match requires
$$\frac{\cos\theta-\sin\theta/\sqrt3}{(1+\varepsilon)^2}\le\frac{pA_f}{qA_s}\le\frac{1+\sin\theta/\sqrt3}{(1-\varepsilon)^2}.$$
The condition is necessary, not sufficient: equal areas can have different shapes.

## Which film bases must be tried

Comparing one reduced basis with another is unsafe when handedness is kept. Suppose $u_1\cdot u_2=\frac12u_1^2$, and the film is distorted so slightly that $v_1\cdot v_2$ just exceeds $\frac12v_1^2$. Reduction replaces $v_2$ by $v_2-v_1$, and the angle jumps from acute to obtuse although the lattices nearly coincide.

A finite list cures this. Let $w$ be the reduced film basis, with angle $\omega$. Any acceptable film vector $r=xw_1+yw_2$ satisfies $|r|\le R=|u_2|/(1-\varepsilon)$. Its distance from the line along $w_2$ is $|x||w_1|\sin\omega$, which cannot exceed $|r|$. The same argument with the other line bounds $y$:
$$|x|\le\frac{R}{|w_1|\sin\omega},\qquad |y|\le\frac{R}{|w_2|\sin\omega}.$$
Two such vectors form a right-handed basis of the film superlattice if the determinant of their coefficients is 1. These pairs are tested against the tolerances.

Comparing acute angles alone avoids the jump but accepts mirror images. Take an oblique substrate with sides 4 and 5 Å at $75^\circ$ and a film with the same sides at $105^\circ$. The acute angles agree. Yet the film vectors of these lengths are just $\pm w_1$ and $\pm w_2$, and its right-handed basis has $105^\circ$. The acute comparison gives one match; the comparison with handedness gives none.

## From tolerances to strain

The map that carries the film cell onto the substrate cell is $F=uv^{-1}$. The squared principal stretches are the eigenvalues of $F^TF$. With $G_u=u^Tu$ and $G_v=v^Tv$, cyclic invariance of the trace gives
$$t=\mathrm{tr}(F^TF)=\mathrm{tr}(G_v^{-1}G_u).$$
Writing out the two matrices, with $r_i=|u_i|/|v_i|$,
$$t=\frac{r_1^2+r_2^2-2r_1r_2\cos\gamma_u\cos\gamma_v}{\sin^2\gamma_v},\qquad d=\det F=\frac{qA_s}{pA_f}.$$
The eigenvalues have sum $t$ and product $d^2$, so
$$\lambda_\pm^2=\frac t2\pm\sqrt{\frac{t^2}{4}-d^2},$$
and the principal film strains are $\lambda_\pm-1$.

The angle tolerance admits strain of its own. Consider a rhombic cell whose side lengths already fit, $r_1=r_2=1$. Its diagonals are perpendicular before and after the distortion, so they are the principal axes, with stretches
$$\frac{\cos(\gamma_u/2)}{\cos(\gamma_v/2)},\qquad\frac{\sin(\gamma_u/2)}{\sin(\gamma_v/2)}.$$
For a small angle error $\delta=\gamma_v-\gamma_u$ in radians, the strains are $\frac12\delta\tan(\gamma_u/2)$ and $-\frac12\delta\cot(\gamma_u/2)$ to first order. An error of $1^\circ$ gives strains of about 0.9 % in size for a square cell, and up to 1.5 % for a $60^\circ$ cell. A length tolerance of 1 % is therefore not a 1 % strain limit. If a strain limit is wanted, it should be applied to $\lambda_\pm-1$ after the search.

Zero tolerance is not always a meaningful target. For a hexagonal film on a square substrate, squared vector lengths are integer multiples of $a_f^2$ and $a_s^2$. An exact match would make $a_f^2/a_s^2$ rational. Equal areas would also require $\frac{\sqrt3}{2}pa_f^2=qa_s^2$, making $\sqrt3$ rational. This is impossible, so every common cell of these two lattices carries strain.

## Removing repeated cells

Any multiple of a common cell is also a common cell with the same $F$. To detect this, stack $M$ on $N$ to form a $4\times2$ matrix $C$, and let $g$ be the greatest common divisor of its six $2\times2$ minors.

Integer row operations reduce $C$ to a $2\times2$ block $K$ above zeros. Undoing them with a matrix $P$ of determinant $\pm1$ gives $C=P'K$, where $P'$ is the first two columns of $P$. Hence $M=M'K$ and $N=N'K$. Expanding $\det P=\pm1$ in minors of its first two columns shows that the minors of $P'$ have greatest common divisor 1. The minors of $C$ are those of $P'$ times $\det K$, so $g=|\det K|$.

A substrate point $z=N'k$ is laid on the film point $M'k$. Both are integer vectors precisely when $P'k$ is. Then $P^{-1}P'k=(k_1,k_2,0,0)^T$ is an integer vector too, so $k$ is integer. The coincidence lattice is generated by $N'$, and its primitive cell contains $q/g$ substrate cells. A relation is new if $g=1$.

Near the edge of the tolerances, a multiple may pass while its smallest cell fails, because different vectors are tested. If a tool lists a cell with $g>1$ without its smaller parent, the parent should be built and its strain inspected.

The surviving relations are sorted by $q$, with ties broken by the largest principal strain. Copies related by the symmetry of the two plane lattices are merged. The atoms of a real surface can have lower symmetry than its lattice, and merged copies may then be different interfaces.

## Example: CdTe(111) on GaAs(001)

The cubic lattice constants are set to 6.48 Å for the film and 5.65 Å for the substrate, inputs chosen close to the values for CdTe and GaAs. They give surface vectors $a_f=6.48/\sqrt2=4.5821$ Å and $a_s=5.65/\sqrt2=3.9952$ Å. The film is hexagonal with $A_f=18.182$ Å$^2$; the substrate is square with $A_s=15.961$ Å$^2$. The settings are $\varepsilon=1$ %, $\theta=1^\circ$ and a cap of 260 Å$^2$.

The area window is 0.9703 to 1.0306. Since $A_f/A_s=1.139$, it requires $0.852\le p/q\le0.905$. Up to $q=16$, the surviving pairs $p{:}q$ are 6:7, 7:8, 8:9, 9:10, 12:14, 13:15 and 14:16. The products $\sigma(p)\sigma(q)$ sum to
$$96+120+195+234+672+336+744=2397$$
comparisons. One new relation results, 7:8, with area $8\times15.961=127.69$ Å$^2$, or 1.277 nm$^2$. The ranked list thus has a single entry. It stands for two azimuths of the film, 90° apart. They are equivalent on a square lattice, but the atoms of an ideal GaAs(001) surface have only twofold rotation symmetry, so each azimuth needs its own interface model.

Its matrices are
$$M=\begin{pmatrix}2&1\\-1&3\end{pmatrix},\qquad N=\begin{pmatrix}2&1\\0&4\end{pmatrix}.$$
The film vectors are 7.9363 and 16.5208 Å at $76.102^\circ$; the substrate vectors are 7.9903 and 16.4724 Å at $75.964^\circ$. The length misfits are $+0.68$ % and $-0.29$ %, and the angles differ by $0.14^\circ$.

Both cells lie at the tie $u_1\cdot u_2=\frac12u_1^2$, so $2u_2-u_1$ is perpendicular to $u_1$, and likewise for the film. These perpendicular directions are the principal axes. The lengths along them are $\sqrt3a_f$ against $2a_s$, and $7a_f$ against $8a_s$:
$$\frac{7.9903}{7.9363}-1=+0.680\,\%,\qquad\frac{8\times3.9952}{7\times4.5821}-1=-0.353\,\%.$$
The obvious rectangular cell with these sides is the 14:16 cell. It has $g=2$ and twice the necessary area.

The counts of accepted superlattice pairs can be understood. The 7:8 cell has two orientations on the square lattice and three on the hexagonal one, giving six pairs. Each coincidence lattice has $\sigma(2)=3$ sublattices of index 2, adding 18 pairs at 14:16. The total is the 24 found. Two of the three sublattices are oblique mirror images of each other. Pairing each substrate version with the film version of opposite hand gives $2\times3\times2=12$ false matches, which accounts for the 36 pairs accepted by acute angles alone. Here these errors do not change the smallest area, because both surface lattices have mirror lines and the correctly handed partner is also present.

## Choosing the settings

**Area cap.** With the stated tolerances, a cap below 127.69 Å$^2$ returns nothing for this interface. Raising it from there to 260 Å$^2$ adds only repeats. An empty list means that no cell fits under this cap, not that the surfaces cannot be joined.

**Length tolerance.** Tightening a tolerance can only remove matches. At $\varepsilon=0.5$ %, with the angle tolerance and cap unchanged, the 7:8 cell fails on its $+0.68$ % misfit. Its 14:16 multiples fail too, since their shortest vectors lie along the same direction. The list would be empty. Raising the cap does not at first give a better cell: the first match is a 21:24 cell of 383.07 Å$^2$, which is the 7:8 cell tripled ($g=3$) with the same strains. It passes because its reduced vectors lie along directions in which the length misfit is smaller.

**Lattice constants.** Raising the film constant by 0.01 Å shifts both strains by about $-0.15$ percentage points, close to $-0.01/6.48$. For an electronic-structure calculation, both constants should come from the level of theory used for the interface. Otherwise the cell contains a strain that the calculation itself regards as different.

**Temperature.** With rough expansion coefficients of $5\times10^{-6}$ K$^{-1}$ (film) and $6\times10^{-6}$ K$^{-1}$ (substrate), heating by 300 K, to near 600 K, shifts both strains by $+0.03$ percentage points. A repeated search again gives 7:8 alone. Here an error of 0.01 Å in the film constant matters more than heating by 300 K.

**Energy.** Area is not energy. For an isotropic film with a free surface, $e_1=(\sigma_1-\nu\sigma_2)/Y$ and $e_2=(\sigma_2-\nu\sigma_1)/Y$. Solving for the stresses and inserting them in $W=\frac12(\sigma_1e_1+\sigma_2e_2)$ gives
$$W=\frac{Y}{2(1-\nu^2)}\left(e_1^2+e_2^2+2\nu e_1e_2\right).$$
A cubic (111) film is elastically isotropic in its plane. Rough stiffnesses $c_{11},c_{12},c_{44}=54,37,20$ GPa correspond to $Y=40$ GPa and $\nu=0.46$ there. The prefactor is then 25 GPa and the bracket is $3.7\times10^{-5}$. With 1 GPa $=0.00624$ eV/Å$^3$, a 100 Å film locked to the common cell stores $5.8\times10^{-4}$ eV/Å$^2$, or 0.074 eV per common cell. This is the energy of the residual strain only; the misfit inside the cell, where 7 film periods lie on 8 substrate periods, adds an interface energy that this estimate does not contain. The residual-strain energy grows in proportion to thickness, whereas the interface misfit energy does not, so when several relations are listed, a larger cell with less strain may be preferable for a thick film.

## Comparison with the real interface

The lattice constants, stiffnesses and expansion coefficients are typical rough values for CdTe and GaAs. CdTe is known to grow on GaAs(001) in both (111) and (001) orientations. The parallel (001) arrangement would need a film strain of $5.65/6.48-1=-12.8$ % to match cell on cell, far outside the tolerance. It does have a common cell of $7\times7$ film cells on $8\times8$ substrate cells (49:64, strain $-0.353$ %), but its area of about 1020 Å$^2$ lies far above the cap. A rotated (001) film does have a 10:13 cell within the same tolerances and cap, but that is a different arrangement. Geometric matching therefore proposes candidates; it does not select the orientation that grows. Surface preparation and interface bonding also enter.

Real GaAs surfaces reconstruct. If a $2\times4$ reconstruction survived under the film, the smallest common area would double to 255.38 Å$^2$ for one azimuth of the film and quadruple to 510.76 Å$^2$ for the other. A real film may also relax instead of staying coherent. Fully relaxed, the periods of 7.9363 and 7.9903 Å drift apart by 0.0540 Å per cell. The substrate itself repeats every 3.9952 Å along this line, so register returns once the offset reaches that spacing, after about $3.9952/0.0540\approx74$ film periods, or roughly 0.06 µm. This is a geometric beat length, not a predicted dislocation spacing, which depends on the slip vectors available. Atomic positions within the cell, and the rigid shift between the two crystals, must be found by a separate relaxation.

The values of the main search are given in the numerical output below.

## Table of computed values

```
cubic constants film, substrate: 6.48 5.65 A
surface vectors film, substrate: 4.5821 3.9952 A
cell areas film, substrate: 18.182 15.961 A^2
tolerances: 1.0 % and 1.0 deg
area cap: 260 A^2
area-ratio window: 0.9703 to 1.0306
superlattice pairs compared: 2397
pairs accepted, full comparison: 24
pairs accepted, acute bases only: 36
accepted by full only: 0
accepted by acute only: 12
classes, all and new (g=1): 2 1
rank: p:q, area A^2, strains %, twist deg (folded to 0-15)
1: 7:8, 127.69, +0.680 -0.353, 0.00
hand-built 7:8 strains: +0.680 -0.353 %
leader area: 127.69 A^2 = 1.2769 nm^2
leader M (film, rows): [[2, 1], [-1, 3]]
leader N (substrate, rows): [[2, 1], [0, 4]]
leader u: 7.9903 16.4724 A, 75.964 deg
leader v: 7.9363 16.5208 A, 76.102 deg
mirror test, acute and full matches: 1 0
expansion film, substrate: 5e-06 6e-06 1/K
heating: 300 K
thermal strain shift: +0.0302 +0.0298 %
hot leader p:q: 7:8, new classes 1
shift for 0.01 A in film constant: -0.1551 -0.1535 %
common area with 2x4 reconstruction: 255.38 A^2
stiffness c11 c12 c44: 54 37 20 GPa
(111) Young modulus, Poisson ratio: 40.15 GPa, 0.4563
film thickness for energy: 100 A
leader elastic energy: 5.820e-04 eV/A^2
leader energy per common cell: 0.0743 eV
lowest-energy class p:q: 7:8, 127.69 A^2
its strains: +0.680 -0.353 %
its elastic energy: 5.820e-04 eV/A^2
```
